# Anisotropic acoustic coupling in an ellipsoidal valley

## 1. Premises and conventions

- One valley has its axis along the unit vector $\mathbf n=\hat z$. With $\mathbf k$ measured from the minimum,
$$E=\frac{\hbar^2}{2}\left(\frac{k_x^2+k_y^2}{m_\perp}+\frac{k_z^2}{m_\parallel}\right),\qquad r=\frac{m_\parallel}{m_\perp}>1 .$$
- Strain is $\varepsilon_{ij}=\tfrac12(\partial_iu_j+\partial_ju_i)$, positive for extension. The band-edge shift is linear in strain.
- The lattice is an isotropic elastic continuum with density $\rho$ and Lamé constants $\lambda$ and $c_T$. Its phonons stay in equilibrium at temperature $T$.
- Scattering is intravalley and conserves spin. Phonon energies are small against $k_BT$ and against the electron energy, so the limit of elastic scattering and classical phonon occupation is taken.
- Carriers are non-degenerate, and the electric field is weak.

## 2. Coupling of one lattice wave

**Form of the shift.** A shift linear in strain is $\delta E=\sum_{ij}\Xi_{ij}\varepsilon_{ij}$ with a symmetric tensor $\Xi_{ij}$. A fourfold axis along $\mathbf n$ makes this tensor diagonal with two equal transverse entries. Hence
$$\Xi_{ij}=\Xi_d\,\delta_{ij}+\Xi_u\,n_in_j,\qquad \delta E=\Xi_d\,\mathrm{Tr}\,\varepsilon+\Xi_u\,\varepsilon_{zz}.$$

**Insert a wave.** For $\mathbf u=A\,\mathbf e\,e^{i\mathbf q\cdot\mathbf r}$ with unit polarisation $\mathbf e$, the strain is $\varepsilon_{ij}=\tfrac i2(q_ie_j+q_je_i)Ae^{i\mathbf q\cdot\mathbf r}$. Therefore
$$\delta E=iqA\,\Xi(\hat{\mathbf q},\mathbf e)\,e^{i\mathbf q\cdot\mathbf r},\qquad
\Xi(\hat{\mathbf q},\mathbf e)=\Xi_d\,\hat{\mathbf q}\cdot\mathbf e+\Xi_u(\hat{\mathbf q}\cdot\mathbf n)(\mathbf e\cdot\mathbf n).$$

**Polarisations.** The isotropic wave equation is
$$\rho\omega^2\mathbf e=(\lambda+c_T)\,\mathbf q(\mathbf q\cdot\mathbf e)+c_Tq^2\mathbf e .$$
Its solutions are $\mathbf e=\hat{\mathbf q}$ with $\rho\omega^2=c_Lq^2$, $c_L=\lambda+2c_T$, and any $\mathbf e\perp\mathbf q$ with $\rho\omega^2=c_Tq^2$.

Take $\hat{\mathbf q}=(\sin\theta,0,\cos\theta)$ and the transverse vectors $\mathbf e_1=(-\cos\theta,0,\sin\theta)$, $\mathbf e_2=(0,1,0)$. Substitution gives
$$\boxed{\Xi_{LA}=\Xi_d+\Xi_u\cos^2\theta,\qquad \Xi_{TA1}=\Xi_u\sin\theta\cos\theta,\qquad \Xi_{TA2}=0.}$$

The sign of $\Xi_{TA1}$ follows the choice of sign of $\mathbf e_1$. The two TA branches are degenerate, so $\mathbf e_1,\mathbf e_2$ may be rotated about $\mathbf q$. The sum of the squared TA couplings is unchanged, because it equals $\Xi_u^2\cos^2\theta$ times the squared length $\sin^2\theta$ of the part of $\mathbf n$ normal to $\mathbf q$.

## 3. Transition rate

For a mode in volume $V$ with occupation $N$, the squared matrix elements between envelope plane waves are
$$|M|^2=\frac{\hbar\,\Xi^2q^2}{2\rho V\omega}\times\begin{cases}N&\text{absorption}\\N+1&\text{emission.}\end{cases}$$
The two processes leading from $\mathbf k$ to $\mathbf k'$ use $\mathbf q=\pm(\mathbf k'-\mathbf k)$, and $\Xi^2$ is even in $\mathbf q$. In the elastic limit their sum contains $2N+1\to 2k_BT/\hbar\omega$. With $\rho\omega^2=cq^2$,
$$|M|^2_{\rm abs}+|M|^2_{\rm em}\to\frac{k_BT}{V}\frac{\Xi^2}{c}.$$
The factor $q^2$ has cancelled, and the direction of $\mathbf q$ remains. Summing over branches in the golden rule, with $\chi=\cos^2\theta$,
$$W(\mathbf k,\mathbf k')=\frac{2\pi k_BT}{\hbar V}\,\Lambda(\chi)\,\delta(E-E'),$$
$$\Lambda(\chi)=\frac{(\Xi_d+\Xi_u\chi)^2}{c_L}+\frac{\Xi_u^2\,\chi(1-\chi)}{c_T}.$$

## 4. Herring–Vogt scaling

Set $k_i=(m_i/m_0)^{1/2}w_i$, with $m_0$ the free-electron mass. Then $E=\hbar^2w^2/2m_0$, and the energy shell is a sphere in $\mathbf w$. The Jacobian is constant, so states on the shell are distributed uniformly over the directions $\hat{\mathbf w}$.

The number of states below $E$, per volume and spin, is $(2m_dE)^{3/2}/6\pi^2\hbar^3$ with $m_d=(m_\perp^2m_\parallel)^{1/3}$. Its derivative is
$$g(E)=\frac{\sqrt2\,m_d^{3/2}\sqrt E}{2\pi^2\hbar^3}.$$

The scaling does not preserve the angle $\theta$. Let $\mathbf s=\hat{\mathbf w}'-\hat{\mathbf w}$ and $\eta=\hat s_z$. Since $q_i\propto m_i^{1/2}s_i$,
$$\chi=\frac{m_\parallel s_z^2}{m_\parallel s_z^2+m_\perp(s_x^2+s_y^2)}=\frac{r\eta^2}{1+b\eta^2},\qquad b=r-1 .$$
Thus $\Lambda$ depends on $\eta$ and not on energy.

## 5. Collision operator and the two times

**Linearised Boltzmann equation.** Let $\mathbf P$ be the force on an electron, and write $f=f_0+(-\partial f_0/\partial E)\,\varphi$. The rate $W$ is symmetric and elastic, so
$$\mathbf P\cdot\mathbf v=\sum_{\mathbf k'}W(\mathbf k,\mathbf k')\,[\varphi(\mathbf k)-\varphi(\mathbf k')]\equiv \mathcal C\varphi .$$
On one shell, with $\langle\cdot\rangle'$ the average over $\hat{\mathbf w}'$,
$$\mathcal C\varphi=\Gamma(E)\,\big\langle\Lambda\,[\varphi(\hat{\mathbf w})-\varphi(\hat{\mathbf w}')]\big\rangle',\qquad \Gamma(E)=\frac{2\pi k_BT}{\hbar}g(E).$$

**Trial form.** The velocity component is $v_i=\hbar k_i/m_i\propto\hat w_i$. Take $\varphi=\sum_i\tau_iP_iv_i$ with $\tau_i$ a function of $E$. Fix $\tau_i$ by projecting the equation on $\hat w_i$ over the shell:
$$\frac1{\tau_i}=\frac{\langle\hat w_i\,\mathcal C\hat w_i\rangle}{\langle\hat w_i^2\rangle}.$$
Reflections $w_i\to-w_i$ leave $\Lambda$ unchanged, so $\langle\hat w_j\mathcal C\hat w_i\rangle=0$ for $i\ne j$. Rotations about $\hat z$ make the $x$ and $y$ values equal. Two times remain, $\tau_\parallel$ and $\tau_\perp$.

**Reduce the double average.** Exchanging $\hat{\mathbf w}$ and $\hat{\mathbf w}'$ and taking half the sum gives
$$\langle\hat w_i\,\mathcal C\hat w_i\rangle=\tfrac12\Gamma\,\langle\langle\Lambda s_i^2\rangle\rangle .$$
A joint rotation of two independent, uniformly distributed unit vectors leaves their distribution unchanged. Hence $\hat{\mathbf s}$ is uniform on the sphere and independent of $|\mathbf s|$. Also $\langle\langle s^2\rangle\rangle=\langle\langle2-2\hat{\mathbf w}\cdot\hat{\mathbf w}'\rangle\rangle=2$. With $\langle\hat w_i^2\rangle=1/3$,
$$\frac1{\tau_i}=\Gamma(E)\,L_i,\qquad L_i=3\,\langle\Lambda\,\hat s_i^2\rangle_{\hat{\mathbf s}},$$
$$L_\parallel=3\int_0^1\Lambda\,\eta^2\,d\eta,\qquad L_\perp=\frac32\int_0^1\Lambda\,(1-\eta^2)\,d\eta .$$

**Meaning of the projection.** For real $\varphi$, $\langle\varphi\,\mathcal C\varphi\rangle=\tfrac12\Gamma\langle\langle\Lambda(\varphi-\varphi')^2\rangle\rangle$. For $\Xi_u\neq0$, $\Lambda$ can vanish at $\chi=0$ or $\chi=1$ and nowhere else, so this form is positive for every nonzero odd $\varphi$. Moreover, $\mathcal C$ is multiplication by a positive continuous rate minus a compact integral operator, so it has an inverse on odd functions. The Cauchy–Schwarz inequality then gives
$$\frac{\langle\hat w_i\,\mathcal C^{-1}\hat w_i\rangle}{\langle\hat w_i^2\rangle}\ \ge\ \frac{\langle\hat w_i^2\rangle}{\langle\hat w_i\,\mathcal C\hat w_i\rangle}=\tau_i .$$
The left side is the response time of the full linearised equation. The projected time is a lower bound to it, with equality if $\hat w_i$ is an eigenfunction of $\mathcal C$.

## 6. Angular integrals

Expand $\Lambda$ in powers of $\chi$ and define
$$M_n^\parallel=3\int_0^1\eta^2\chi^n\,d\eta,\qquad M_n^\perp=\frac32\int_0^1(1-\eta^2)\chi^n\,d\eta .$$
Since $M_0^\parallel=M_0^\perp=1$,
$$\boxed{L_i=\frac{\Xi_d^2+2\Xi_d\Xi_uM_1^i+\Xi_u^2M_2^i}{c_L}+\frac{\Xi_u^2\,(M_1^i-M_2^i)}{c_T}.}$$

Let $D=1+b\eta^2$, $J_1=\int_0^1d\eta/D$ and $J_2=\int_0^1d\eta/D^2$. The first integral is elementary:
$$J_1=\frac{\arctan\sqrt b}{\sqrt b}.$$
For the second, integrate $\dfrac{d}{d\eta}\dfrac{\eta}{D}=\dfrac2{D^2}-\dfrac1D$ from 0 to 1:
$$J_2=\frac12\left(\frac1{1+b}+J_1\right).$$

Now use $\chi=\dfrac rb\left(1-\dfrac1D\right)$. The plain averages are
$$A_1=\int_0^1\chi\,d\eta=\frac rb(1-J_1),\qquad A_2=\int_0^1\chi^2d\eta=\frac{r^2}{b^2}(1-2J_1+J_2).$$
For the weighted ones, $\eta^2/D=(1-1/D)/b$ and $\eta^2/D^2=(1/D-1/D^2)/b$ give
$$M_1^\parallel=\frac rb\left[1-\frac{3(1-J_1)}b\right],\qquad
M_2^\parallel=\frac{r^2}{b^2}\left[1+\frac{3(3J_1-J_2-2)}b\right].$$
The definitions then yield $M_n^\perp=\tfrac12(3A_n-M_n^\parallel)$.

**Equal masses.** At $r=1$ one has $\chi=\eta^2$, and direct integration gives $M_1^\parallel=3/5$, $M_2^\parallel=3/7$, $M_1^\perp=1/5$, $M_2^\perp=3/35$. Then
$$L_\parallel-L_\perp=\frac{\tfrac45\Xi_d\Xi_u+\tfrac{12}{35}\Xi_u^2}{c_L}+\frac{2}{35}\frac{\Xi_u^2}{c_T}.$$
The times therefore differ even for a spherical mass unless this combination vanishes. The anisotropy of the coupling suffices.

## 7. Energy dependence and mobility

Energy enters $1/\tau_i$ through $g(E)$ alone. Inserting $g$,
$$\boxed{\frac1{\tau_i(E)}=\frac{\sqrt2\,m_d^{3/2}k_BT}{\pi\hbar^4}\,L_i\,\sqrt E,\qquad \tau_\parallel,\ \tau_\perp\propto E^{-1/2}.}$$
Their ratio $\tau_\parallel/\tau_\perp=L_\perp/L_\parallel$ is independent of energy and temperature at fixed material parameters.

For Maxwell statistics $-\partial f_0/\partial E=f_0/k_BT$, and the shell average of $v_i^2$ is $2E/3m_i$. The drift velocity per unit force, multiplied by the elementary charge $e$, is the mobility
$$\mu_i=\frac{e\bar\tau_i}{m_i},\qquad
\bar\tau_i=\frac23\,\frac{\int_0^\infty\tau_i\,\xi^{3/2}e^{-\xi}d\xi}{\int_0^\infty\xi^{1/2}e^{-\xi}d\xi}=\frac{4}{3\sqrt\pi}\,\tau_i(k_BT),\qquad \xi=\frac E{k_BT}.$$

Six equally populated $\Delta$ valleys have two axes along each cubic direction. For a field along a cubic axis, one third of the electrons respond with $\mu_\parallel$ and two thirds with $\mu_\perp$:
$$\mu=\tfrac13(\mu_\parallel+2\mu_\perp).$$
Cubic symmetry makes the summed mobility tensor isotropic, so $\mu$ holds for every field direction.

## 8. Illustration: a model of the Δ valleys of Si

**Elastic input.** The compiled stiffnesses of Si (Oses 2018) are $C_{11}$ = 165.64 GPa, $C_{12}$ = 63.94 GPa and $C_{44}$ = 79.51 GPa. The model replaces the cubic crystal by the isotropic medium with the same invariants $\sum_{ij}C_{iijj}$ and $\sum_{ij}C_{ijij}$:
$$9\lambda+6c_T=3C_{11}+6C_{12},\qquad 3\lambda+12c_T=3C_{11}+6C_{44}.$$
Solving for $\lambda$ and $c_T$,
$$c_T=\frac{C_{11}-C_{12}+3C_{44}}5,\qquad c_L=\lambda+2c_T=\frac{3C_{11}+2C_{12}+4C_{44}}5 .$$
The values are $c_L$ = 189 GPa and $c_T$ = 68.0 GPa.

**Assumed parameters.** The masses are assumed to be $m_\parallel$ = 0.9 $m_0$ and $m_\perp$ = 0.2 $m_0$. The deformation potentials are assumed to be $\Xi_d$ = 1 eV and $\Xi_u$ = 9 eV. The temperature is 300 K. The results below belong to this model.

**Moments and times.** The mass ratio is $r$ = 4.50, which gives:

| quantity | parallel | perpendicular |
|---|---|---|
| $M_1$ | 0.820 | 0.405 |
| $M_2$ | 0.707 | 0.255 |
| $L$ (eV²/GPa) | 0.522 | 0.333 |
| TA share of $L$ (%) | 25.8 | 53.9 |
| $\tau(k_BT)$ (ps) | 0.466 | 0.732 |
| $\mu$ (cm²/(V s)) | 686 | 4840 |

Here $\tau_\parallel<\tau_\perp$, with $\tau_\perp/\tau_\parallel$ = 1.57. The shorter time and the heavier mass both reduce the mobility along the valley axis, so $\mu_\perp/\mu_\parallel$ = 7.06.

**Check of the trial form.** If $\hat w_z$ were an eigenfunction of $\mathcal C$, then $\mathcal C\hat w_z/(\Gamma\hat w_z)$ would equal $L_\parallel$ at every point of the shell. At the pole $\hat{\mathbf w}=\hat z$, with $v=\hat w'_z$,
$$\frac{\mathcal C\hat w_z}{\Gamma\hat w_z}=\frac12\int_{-1}^{1}\Lambda(\chi)(1-v)\,dv,\qquad \chi=\frac{r(1-v)}{r(1-v)+1+v}.$$
This is 1.021 times $L_\parallel$. Hence $\hat w_z$ is not an eigenfunction in this model, and $\tau_\parallel$ is the projected time of section 5.

**Result.** The six valleys together give
$$\mu=\tfrac13(\mu_\parallel+2\mu_\perp),$$
which evaluates to 3460 cm²/(V s). By the inequality of section 5, this is a lower bound to the mobility that the full linearised Boltzmann equation gives for the same model.